\section*{Intervalley phonons, selection rules and the electron mobility of silicon}

\section*{Problem}

Silicon has six conduction-band minima at distance $k_0$ from $\Gamma$ along the cube axes. In a $g$ process an electron goes to the opposite valley; in an $f$ process it goes to a perpendicular one. Take
\[
\mathbf k_1=(k_0,0,0),\quad \mathbf k_2^{g}=(-k_0,0,0),\quad \mathbf k_2^{f}=(0,k_0,0),
\]
in units of $2\pi/a$, with the lattice constant of the model set to $a=5.43$~\AA. The atoms sit at lattice points $\mathbf R$ (type A) and at $\mathbf R+\mathbf t$ (type B), with $\mathbf t=(a/4)(1,1,1)$. Reciprocal lattice vectors have three even or three odd components.

A local empirical pseudopotential with Cohen--Bergstresser form factors, diagonalized in plane waves, gives $k_0=0.8537$ and, from finite differences of the band energy with a step of 0.02 in the same units, $m_l=0.873$ and $m_t=0.185$. The state at the minimum is nondegenerate, and its plane wave $e^{i\mathbf k\cdot\mathbf r}$ has a coefficient of magnitude 0.37, so not zero. Hartree atomic units are used, with phonon energies in meV. Spin--orbit coupling is neglected.

\begin{enumerate}
\item[(a)] Find the phonon wavevectors in the first Brillouin zone.
\item[(b)] Which phonons couple two valley minima?
\item[(c)] Find their energies in a Keating model with $\beta/\alpha=0.3$, scaled to an optical energy of 64~meV at $\Gamma$ (a rough measured size).
\item[(d)] Derive the scattering rates and the mobility.
\item[(e)] Fit $\mu\propto T^{-2.4}$ between 200 and 400~K, with $\mu(300\,\mathrm K)=1400~\mathrm{cm^2/(V\,s)}$ as a rough measured size. What does the fit establish?
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item[(a)] The first zone is $|q_i|\le1$, $|q_x|+|q_y|+|q_z|\le 3/2$.
\item[(b)] Keep $\mathbf Q=\mathbf k_2-\mathbf k_1$ unreduced. Ask how $\psi_{\mathbf k_2}^*\psi_{\mathbf k_1}$ changes under the operations that fix $\mathbf Q$, and use time reversal when an operation sends $\mathbf k_1$ to $-\mathbf k_2$.
\item[(c)] Put the displacement patterns of (b) into the elastic energy.
\item[(d)] Scattering into a valley is isotropic: what mean velocity does it supply?
\item[(e)] Multiplying all squared couplings by one factor does not change the slope.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Umklapp}

The changes of wavevector are $\mathbf Q_g=(-2k_0,0,0)$ and $\mathbf Q_f=(-k_0,k_0,0)$. Both violate the zone conditions, since $2k_0=1.707>1$ and $k_0+k_0>3/2$. Write $\mathbf Q=\mathbf q+\mathbf G$. For $g$, take $\mathbf G=(-2,0,0)$:
\[
\mathbf q_g=(2-2k_0,0,0)=(0.293,0,0).
\]
For $f$, take $\mathbf G=(-1,1,\pm1)$:
\[
\mathbf q_f=(1-k_0,\,k_0-1,\,\mp1)=(0.146,-0.146,\mp1),
\]
with $|\mathbf q_f|=\sqrt{1+2(1-k_0)^2}=1.021$. The component sum is $1.293<3/2$, so $\mathbf q_f$ lies on a square face of the zone, $11.7^\circ$ from a cube axis. The two signs differ by a reciprocal lattice vector and denote one phonon, not two channels. There is one $g$ final valley and there are four $f$ final valleys.

\subsection*{(b) Selection rules}

Let a crystal operation $O$ rotate or reflect by $R$ and then translate by $\mathbf v$, so that $(Of)(\mathbf r)=f(R^{-1}(\mathbf r-\mathbf v))$. If $R$ maps the four bonds of an A atom onto themselves, $\mathbf v=0$ and the sublattices are kept. Otherwise $\mathbf v=\mathbf t$ and they are exchanged.

Choose phases so that the coefficient of $e^{i\mathbf k\cdot\mathbf r}$ in each valley state is the same positive number. Then $\psi_{\mathbf k}^*=\psi_{-\mathbf k}$. Because the state is nondegenerate, $O\psi_{\mathbf k}$ is a multiple of $\psi_{R\mathbf k}$, and the leading plane wave fixes the factor:
\[
O e^{i\mathbf k\cdot\mathbf r}=e^{iR\mathbf k\cdot(\mathbf r-\mathbf v)}
\ \Rightarrow\
O\psi_{\mathbf k}=e^{-iR\mathbf k\cdot\mathbf v}\psi_{R\mathbf k}.
\]
Let $\varrho=\psi_{\mathbf k_2}^*\psi_{\mathbf k_1}$. Operations that fix $\mathbf Q$ are of two kinds. If $R$ fixes both valleys,
\[
O\varrho=e^{i\mathbf k_2\cdot\mathbf v}e^{-i\mathbf k_1\cdot\mathbf v}\varrho=e^{i\mathbf Q\cdot\mathbf v}\varrho .
\]
If $R\mathbf k_1=-\mathbf k_2$ and $R\mathbf k_2=-\mathbf k_1$, then $O\psi_{\mathbf k_1}=e^{i\mathbf k_2\cdot\mathbf v}\psi_{\mathbf k_2}^*$ and $O\psi_{\mathbf k_2}^*=e^{-i\mathbf k_1\cdot\mathbf v}\psi_{\mathbf k_1}$. Their product again gives $e^{i\mathbf Q\cdot\mathbf v}\varrho$. Thus $\varrho$ transforms as $e^{-i\mathbf Q\cdot\mathbf r}$.

The matrix element is $\int\varrho\,\delta V\,d^3r$. It is unchanged when $O$ acts on both factors, so only the part of $\delta V$ that transforms as $e^{i\mathbf Q\cdot\mathbf r}$ survives. Let the atoms move by $\boldsymbol\epsilon_s e^{i\mathbf Q\cdot\mathbf r}$, taken at their true positions. Then $O$ turns the pattern into $R\boldsymbol\epsilon_s e^{-i\mathbf Q\cdot\mathbf v}e^{i\mathbf Q\cdot\mathbf r}$, and the condition becomes
\begin{equation}
R\boldsymbol\epsilon_s=\boldsymbol\epsilon_s\ (\mathbf v=0),\qquad
R\boldsymbol\epsilon_A=\boldsymbol\epsilon_B,\ R\boldsymbol\epsilon_B=\boldsymbol\epsilon_A\ (\mathbf v=\mathbf t).
\end{equation}

\paragraph{The $g$ process.} The twofold rotation about $x$ has $\mathbf v=0$ and removes the $y$ and $z$ components. The reflection $y\to-y$ has $\mathbf v=\mathbf t$ and requires $\boldsymbol\epsilon_A=\boldsymbol\epsilon_B$. The other operations that fix $x$ add nothing. One pattern remains, longitudinal and in phase with respect to $\mathbf Q$. At a B atom, however, $e^{i\mathbf Q\cdot\mathbf r}$ differs from $e^{i\mathbf q\cdot\mathbf r}$ by
\[
e^{i\mathbf G\cdot\mathbf t}=e^{-2i(2\pi/a)(a/4)}=e^{-i\pi}=-1 .
\]
With respect to the reduced $\mathbf q_g$ the two atoms move in antiphase. The allowed phonon is $g$-LO. The LA mode has the opposite relative sign and is forbidden, as are the transverse modes.

\paragraph{The $f$ process.} Let $\hat{\mathbf e}=(-1,1,0)/\sqrt2$ and $\hat{\mathbf n}=(1,1,0)/\sqrt2$. The reflection $\hat{\mathbf n}\to-\hat{\mathbf n}$ has $\mathbf v=0$ and sends $\mathbf k_1$ to $-\mathbf k_2$; it removes the $\hat{\mathbf n}$ component. The reflection $z\to-z$ has $\mathbf v=\mathbf t$. With a phase $-i$ that will make the energy real,
\begin{equation}
\boldsymbol\epsilon_A=-ip\,\hat{\mathbf e}+w\hat{\mathbf z},\qquad
\boldsymbol\epsilon_B=-ip\,\hat{\mathbf e}-w\hat{\mathbf z}.
\end{equation}
The two amplitudes give two allowed normal modes, which part (c) identifies.

These rules hold at the minima. Away from them the forbidden matrix elements may start linearly in the distance from the minimum. Symmetry also does not guarantee that an allowed element is large.

\subsection*{(c) Phonon energies}

Let $\mathbf b_i$ be the bonds from A in units of $a/4$: $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$, $(-1,-1,1)$. Let $\mathbf d_i$ be the displacement of neighbour $i$ relative to the central atom. The Keating energy per cell is
\begin{equation}
U=\frac{\alpha}{2}\sum_{\rm bonds}|\mathbf b_i\cdot\mathbf d_i|^2
+\frac{\beta}{8}\sum_{\rm angles}|\mathbf b_i\cdot\mathbf d_j+\mathbf b_j\cdot\mathbf d_i|^2,
\end{equation}
with six angles at each atom. A normal mode satisfies $U=\tfrac12M\omega^2(|\boldsymbol\epsilon_A|^2+|\boldsymbol\epsilon_B|^2)$. At $\Gamma$ the optical value is $M\omega^2=8(\alpha+\beta)=10.4\,\alpha$. Put $S=\sin(\pi k_0/2)=0.9737$ and $C=\cos(\pi k_0/2)=0.2278$.

\paragraph{$g$-LO.} Set $\boldsymbol\epsilon_A=\boldsymbol\epsilon_B=\hat{\mathbf x}$. A bond with $b_x=\pm1$ has phase $\mp\pi k_0$, so $\mathbf d=\hat{\mathbf x}(e^{\mp i\pi k_0}-1)$ and $|\mathbf d|^2=4S^2$. Four bonds give $8\alpha S^2$. At each atom, two angles join bonds of equal $b_x$ and contribute $16S^2$ each; four join opposite $b_x$ and contribute $4\sin^2\pi k_0=16S^2C^2$ each. Both atoms together give $(\beta/8)\,2\,(32S^2+64S^2C^2)$. Since $|\boldsymbol\epsilon_A|^2+|\boldsymbol\epsilon_B|^2=2$,
\begin{equation}
M\omega_g^2=8(\alpha+\beta)S^2+16\beta S^2C^2=10.10\,\alpha .
\end{equation}
Hence $\omega_g=64\sqrt{10.10/10.4}=63.1$~meV.

\paragraph{The $f$ modes.} The phases $\mathbf Q\cdot\mathbf r$ on the four bonds are $0,-\pi k_0,\pi k_0,0$. With $\varphi=\pi k_0/2$,
\begin{align*}
\mathbf d_1=\mathbf d_4&=-2w\hat{\mathbf z},\\
\mathbf d_2&=-2e^{-i\varphi}(Sp\,\hat{\mathbf e}+Cw\hat{\mathbf z}),\\
\mathbf d_3&=2e^{i\varphi}(Sp\,\hat{\mathbf e}-Cw\hat{\mathbf z}).
\end{align*}
In components along $(\hat{\mathbf e},\hat{\mathbf n},\hat{\mathbf z})$ the bonds are $(0,\sqrt2,1)$, $(-\sqrt2,0,-1)$, $(\sqrt2,0,-1)$, $(0,-\sqrt2,1)$. Bonds 1 and 4 stretch by $-2w$; bonds 2 and 3 stretch by $2(\sqrt2Sp+Cw)$ times a phase. The stretching energy is
\[
U_\alpha=4\alpha\left[w^2+(\sqrt2Sp+Cw)^2\right].
\]
For the angles at A, the pair $(1,4)$ gives $|{-4w}|^2=16w^2$. The pair $(2,3)$ gives $16C^2(Cw-\sqrt2Sp)^2$. Each of the four mixed pairs gives $|2w(1-Ce^{\mp i\varphi})|^2=4S^2w^2$, because $1-C^2\pm iCS=S(S\pm iC)$. The B atom contributes the same, being the image of A under an operation that preserves the pattern. Hence
\[
U_\beta=4\beta\left[(1+S^2)w^2+C^2(Cw-\sqrt2Sp)^2\right].
\]
Here $U=M\omega^2(p^2+w^2)$, so $M\omega^2$ is an eigenvalue of the matrix
\begin{equation}
\begin{aligned}
K_{pp}&=8\alpha S^2+8\beta S^2C^2=7.70\,\alpha,\\
K_{ww}&=4\alpha(1+C^2)+4\beta(1+S^2+C^4)=6.55\,\alpha,\\
K_{pw}&=4\sqrt2\,SC(\alpha-\beta C^2)=1.24\,\alpha .
\end{aligned}
\end{equation}
The eigenvalues are $5.76\,\alpha$ and $8.49\,\alpha$, and the energies are
\[
64\sqrt{5.76/10.4}=47.6~\text{meV},\qquad 64\sqrt{8.49/10.4}=57.8~\text{meV}.
\]
Diagonalizing the full six-mode problem shows that these are the third and the highest branches at $\mathbf q_f$. The fraction of their squared displacement along $\mathbf q_f$ is 0.69 and 0.31. The first is therefore $f$-LA and the second $f$-TO, though neither is purely polarized. A forbidden mode at 49.0~meV, with longitudinal fraction 0.94, is the LO partner of $f$-LA.

\subsection*{(d) Rates and mobility}

An ellipsoidal valley with $m_d=(m_lm_t^2)^{1/3}=0.310$ contains $V(2m_dE)^{3/2}/(6\pi^2)$ states of one spin below energy $E$. Differentiation gives
\[
g(E)=\frac{V\sqrt2\,m_d^{3/2}\sqrt E}{2\pi^2}.
\]
Define $D$ by the squared matrix element $D^2N/(2\rho V\omega)$ for absorption, with $N+1$ replacing $N$ for emission. Here $\rho$ is the mass density and $N=1/(e^{\omega/kT}-1)$. The golden rule, $2\pi|M|^2g$, summed over $Z$ final valleys gives
\begin{equation}
\frac1{\tau_{\rm iv}}=\frac{ZD^2m_d^{3/2}}{\sqrt2\,\pi\rho\omega}
\left[N\sqrt{E+\omega}+(N+1)\sqrt{E-\omega}\right],
\end{equation}
where the second term is present only for $E>\omega$.

For acoustic phonons inside one valley the coupling is $\Xi q$. Their energies are taken as small compared with both $kT$ and $E$, so $N\simeq N+1\simeq kT/\omega_q$. Absorption and emission together give
\[
2\,\frac{\Xi^2q^2}{2\rho V\omega_q}\frac{kT}{\omega_q}=\frac{\Xi^2kT}{cV},
\]
with $c=\rho\omega_q^2/q^2$ an elastic constant. Therefore
\begin{equation}
\frac1{\tau_{\rm ac}}=\frac{\sqrt2\,m_d^{3/2}\Xi^2kT\sqrt E}{\pi c}.
\end{equation}

In this model the matrix elements do not depend on direction. Each energy surface receives electrons evenly, with zero mean velocity, so the total out-scattering rate $1/\tau$ is also the relaxation rate of the current. The electrons are taken as dilute enough to follow Boltzmann statistics, which excludes heavily doped silicon. The linearized Boltzmann equation then gives $\mu=\langle v_x^2\tau\rangle/kT$. On an energy surface the mean of $m_iv_i^2/2$ is $E/3$. Averaging over the three valley orientations gives $\langle v_x^2\rangle_E=2E/(3m_c)$, where $3/m_c=1/m_l+2/m_t$ and $m_c=0.251$. With $\varepsilon=E/kT$, weight $\sqrt\varepsilon\,e^{-\varepsilon}$ and normalization $\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon}d\varepsilon=\sqrt\pi/2$,
\begin{equation}
\mu=\frac{4}{3\sqrt\pi\,m_c}\int_0^\infty\varepsilon^{3/2}e^{-\varepsilon}\,\tau(\varepsilon kT)\,d\varepsilon .
\end{equation}
For acoustic scattering alone $\tau\propto\varepsilon^{-1/2}$ and the integral is elementary:
\begin{equation}
\mu_{\rm ac}=\frac{2\sqrt{2\pi}\,c}{3m_cm_d^{3/2}\Xi^2(kT)^{3/2}}\propto T^{-3/2}.
\end{equation}

Two limits of the complete model follow. When $kT\ll\omega$, absorption is suppressed by $N\simeq e^{-\omega/kT}$ and few electrons can emit, so $\mu$ returns to $T^{-3/2}$, as long as $kT$ stays large against the acoustic phonon energies. At a few kelvin that assumption fails. When $kT\gg\omega$, $N\simeq N+1\simeq kT/\omega$ and $\sqrt{E\pm\omega}\simeq\sqrt E$. The intervalley rate then also varies as $T\sqrt E$, again giving $T^{-3/2}$. A steeper slope belongs to the range between these limits.

\subsection*{(e) The fit}

Take $c=170$~GPa, $\rho\approx380$ atomic units (eight atoms of about 28~u in the cube $a^3$), and one common $D$ for the three allowed modes. The common value is an assumption. The integral is evaluated by Gauss--Legendre quadrature on segments joined at the emission thresholds. The slope is that of a least-squares line through $\ln\mu$ against $\ln T$ at 21 equally spaced temperatures. A root search on $D^2/\Xi^2$ sets it to $-2.4$; a common factor then sets $\mu(300\,\mathrm K)$. The result is
\[
\Xi=0.280~\text{Ha}=7.6~\text{eV},\quad
D=0.102~\text{Ha/bohr}=5.2\times10^8~\text{eV/cm}.
\]

To see how the slope arises, keep one mechanism at a time at 300~K. Acoustic scattering alone gives $\mu=4152$ and intervalley scattering alone 2296~$\mathrm{cm^2/(V\,s)}$, with local exponents $d\ln\mu/d\ln T$ of $-1.50$ and $-2.96$. Adding inverse mobilities estimates the total as
\[
\left(\frac1{4152}+\frac1{2296}\right)^{-1}=1478~\mathrm{cm^2/(V\,s)},
\]
which is 6\% above the fitted 1400, because the relaxation times must be combined at each energy before averaging. In this estimate the acoustic share of $1/\mu$ is $1478/4152=0.356$, and the exponent is $-(0.356\times1.50+0.644\times2.96)=-2.44$. The full integral gives $-2.38$.

The local exponent varies with temperature:
\begin{center}
\begin{tabular}{rrr}
$T$ (K) & $\mu$ ($\mathrm{cm^2/(V\,s)}$) & local exponent\\
100 & 19450 & $-1.95$\\
200 & 3845 & $-2.56$\\
300 & 1400 & $-2.38$\\
400 & 728 & $-2.16$
\end{tabular}
\end{center}
At the 21 fitted temperatures the model stays within 2.4\% of the fitted line, relative to that line, although the exponent changes by 0.4 across the window. In this model $T^{-2.4}$ is a good interpolation over a factor of two in temperature and not a law. The fitted values of the two coupling constants depend on what is left out: impurities, nonparabolic bands, forbidden phonons and differences between the three values of $D$. Weak effects of this kind can be hidden by a change in the constants; strong ones need not be. The forbidden $g$ phonons of lower energy are more highly occupied than the allowed ones, but their couplings vanish at the minima; this model does not determine how much they contribute at a given temperature.

\section*{Two variations}

\paragraph{1. Does the slope identify the phonons?} Repeat the fit with the $f$ modes alone, then with $g$-LO alone. Both reach the same slope and the same $\mu(300\,\mathrm K)$:
\begin{align*}
f\text{ only:}&\quad \Xi=7.5~\text{eV},\quad D=5.5\times10^8~\text{eV/cm},\\
g\text{ only:}&\quad \Xi=8.9~\text{eV},\quad D=1.9\times10^9~\text{eV/cm}.
\end{align*}
So the slope does not identify them. The sizes of $D$ follow roughly from the absorption weight $ZN/\omega$. At 300~K the occupations are 0.096 for $g$-LO, 0.188 for $f$-LA and 0.120 for $f$-TO. In meV$^{-1}$ the weights are
\[
\frac{0.096}{63.1}=0.0015,\qquad
4\left(\frac{0.188}{47.6}+\frac{0.120}{57.8}\right)=0.0241 .
\]
With a common $D$ the $g$ channel supplies about 6\% of the total weight, so removing it changes $D$ little. If $g$ must supply all of it, $D$ should grow by about $\sqrt{0.0256/0.0015}\simeq4$; the fit gives a factor 3.7. The estimate ignores emission and the change in $\Xi$. The selection rules do not decide between these channels either, since they allow both. In this model the two fits separate at lower temperature: at 100~K, $f$ only gives about 19800 and $g$ only about 15300~$\mathrm{cm^2/(V\,s)}$. Evidence for a particular channel therefore needs more than the slope in the fitted window.

\paragraph{2. What if the minima were at $k_0=0.70$?} For $g$, $2k_0=1.40>1$, so umklapp is still needed and $|\mathbf q_g|=2-1.40=0.60$. For $f$, compare the squared lengths with and without $\mathbf G=(-1,1,\pm1)$:
\[
2k_0^2<1+2(1-k_0)^2\quad\Longleftrightarrow\quad k_0<\tfrac34 .
\]
The $f$ phonon is now $\mathbf Q_f=(-0.70,0.70,0)$ itself, inside the zone, with $|\mathbf q_f|=0.70\sqrt2=0.99$. The allowed patterns are unchanged, because they were derived from the unreduced $\mathbf Q$, provided that the valley state keeps its nonzero leading plane wave. Their description changes: $p$ is now the longitudinal amplitude, in phase on the two atoms, and $w$ the transverse one, in antiphase. For silicon's own $k_0$ the wavevector $\mathbf q_f$ lies close to $z$, and $w$ is the mainly longitudinal amplitude. The two amplitudes thus exchange roles. At $k_0=0.70$ the matrix of part (c) has $K_{pp}=6.74\,\alpha$, $K_{ww}=7.03\,\alpha$ and $K_{pw}=2.15\,\alpha$, with eigenvalues $4.73\,\alpha$ and $9.04\,\alpha$. The lower mode is 53\% $p$, hence mainly longitudinal (LA), and the upper mode is 53\% $w$, hence mainly transverse (TO). Both are so strongly mixed that these names say little, and the ratio $p/w$ differs from its value at silicon's $k_0$.

Numerical values quoted here were computed with a short program.
